# Transmission factor for near-field heat flow from graphene to a polar substrate: verification in Python

```python
# Near-field heat flow from graphene electrons to a polar half-space.
# Result under test: each evanescent mode (energy E, wavevector q) carries heat
# with the factor
#   tau = 4 Im(r_g) Im(r_s) x / |1 - r_g r_s x|^2,   x = exp(-2 q d),
# and 0 <= tau <= 1 when both bodies are passive (Im r >= 0). The upper bound
# is algebraic; passivity supplies the lower one.
# r_g = 1 - 1/eps_g : graphene sheet,  eps_g = 1 - w,  w = Coulomb * polarizability
# r_s = (eps_s - 1)/(eps_s + 1) : substrate,  d : vacuum gap
# Energies in eV, lengths in nm; Q = hbar v q is a wavevector in eV.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize
from scipy.special import expit

HBAR = sc.hbar / sc.e                      # eV s
KB = sc.k / sc.e                           # eV/K
V_FERMI = 1.0e6                            # m/s, rough value for graphene
HV = HBAR * V_FERMI * 1e9                  # eV nm
ALPHA = sc.e**2 / (4 * np.pi * sc.epsilon_0 * sc.hbar * V_FERMI)
E_FERMI, T_EL, T_SUB, GAP = 0.30, 1000.0, 300.0, 1.0
ETA = 0.010                                # hbar / scattering time, eV
EPS_INF, E_TO, E_LO, GAMMA = 6.5, 0.100, 0.120, 0.002
R_INF = (EPS_INF - 1) / (EPS_INF + 1)      # background reflection


def gauss(edges, counts):
    nodes, weights = [], []
    for lo, hi, n in zip(edges[:-1], edges[1:], counts):
        t, w = np.polynomial.legendre.leggauss(int(n))
        nodes.append(lo + (hi - lo) * (t + 1) / 2)
        weights.append(w * (hi - lo) / 2)
    return np.concatenate(nodes), np.concatenate(weights)


def transmission(r1, r2, x):
    return 4 * np.imag(r1) * np.imag(r2) * x / np.abs(1 - r1 * r2 * x)**2


def eps_substrate(z):
    return EPS_INF * (E_LO**2 - z**2 - 1j * GAMMA * z) / (
        E_TO**2 - z**2 - 1j * GAMMA * z)


def r_substrate(z):
    return (eps_substrate(z) - 1) / (eps_substrate(z) + 1)


def r_sheet(w):
    return 1 - 1 / (1 - w)


def carriers(temp, nk=500):
    """Chemical potential at fixed density, energy grid, weights, energy/area."""
    kt = KB * temp
    k, wk = gauss([0, E_FERMI + 18 * kt], [nk])

    def excess(mu):
        net = expit((mu - k) / kt) - expit((-mu - k) / kt)
        return 2 * np.sum(wk * k * net) - E_FERMI**2
    mu = brentq(excess, 0.0, 2 * E_FERMI)
    occ = expit((mu - k) / kt) + expit((-mu - k) / kt)
    energy = 2 / (np.pi * HV**2) * np.sum(wk * k**2 * occ)
    return mu, k, wk * occ, energy


def chi_clean(Q, z, k, wocc):
    """Dirac polarizability times (hbar v)^2, in eV, for Im z > 0."""
    z = np.atleast_1d(z).astype(complex)
    zz = z[:, None]
    total = -Q**2 / (4 * np.sqrt(Q**2 - z**2))
    c = 2 * k * Q
    for s in (1, -1):
        b = zz**2 + 2 * s * k * zz - Q**2
        root = np.sqrt(b - c) * np.sqrt(b + c)
        total = total + (((2 * k * (2 * k + s * zz) + b) / root - 1)
                         @ wocc) / np.pi
    return total


def chi_static(Q, k, wocc):
    inner = np.sqrt(np.clip(1 - (2 * k / Q)**2, 0, None))
    return -Q / 4 - 2 / np.pi * np.sum(wocc * (1 - inner))


def chi_damped(Q, E, k, wocc, eta):
    """Number-conserving relaxation-time (Mermin) form."""
    chi = chi_clean(Q, E + 1j * eta, k, wocc)
    return (1 + 1j * eta / E) * chi / (
        1 + 1j * eta / E * chi / chi_static(Q, k, wocc))


def coulomb_chi(q, E, k, wocc, eta):
    return np.array([2 * np.pi * ALPHA / (HV * p)
                     * chi_damped(HV * p, E, k, wocc, eta) for p in q])


def bose(E, temp):
    return 1 / np.expm1(E / (KB * temp))


# ---- algebraic identity and the role of passivity
a1, a2, b1, b2 = sp.symbols("a1 a2 b1 b2", real=True)
sa, sb = a1 + sp.I * a2, b1 + sp.I * b2


def square(expr):
    re, im = sp.expand(expr).as_real_imag()
    return re**2 + im**2


assert sp.expand(square(1 - sa * sb) - 4 * a2 * b2
                 - square(1 - sa * (b1 - sp.I * b2))) == 0
rng = np.random.default_rng(3)
ra = rng.normal(size=200000) + 1j * rng.normal(size=200000)
rb = rng.normal(size=200000) + 1j * rng.normal(size=200000)
tau_random = transmission(ra, rb, 1.0)
passive = (ra.imag > 0) & (rb.imag > 0)
both_active = (ra.imag < 0) & (rb.imag < 0)
one_active = ra.imag * rb.imag < 0
assert tau_random.max() <= 1 + 1e-9
assert tau_random[passive].min() >= 0
assert tau_random[one_active].min() < -100

# ---- both directions of flow from the two boundary conditions in the gap
for r1, r2, x in [(0.9 + 0.3j, 2 + 3j, 0.6), (-1 + 2j, 0.5 + 0.1j, 0.3)]:
    system = np.array([[1, r1], [r2 * x, 1]])
    A, B = np.linalg.solve(system, [1, 0])
    down = 4 * r1.imag * (A * np.conj(B)).imag
    A, B = np.linalg.solve(system, [0, np.sqrt(x)])
    up = -4 * r2.imag * (A * np.conj(B)).imag
    assert abs(down - transmission(r1, r2, x)) < 1e-12
    assert abs(up - transmission(r1, r2, x)) < 1e-12


# ---- factor from bare sheet-charge noise, Poisson equation and Joule heat
def transmission_from_joule_heat(eps_s, eps_g, qd, h=0.005, length=12.0):
    half = int(round(length / h))
    iface = half - int(round(qd / h))
    link = np.ones(2 * half, complex)
    link[:iface] = eps_s
    diag = (link[:-1] + link[1:]) * (1 / h + h / 2)
    sheet_chi = 2 * (1 - eps_g)
    diag[half - 1] -= sheet_chi
    band = np.zeros((3, diag.size), complex)
    band[1] = diag
    band[0, 1:] = -link[1:-1] / h
    band[2, :-1] = -link[1:-1] / h
    source = np.zeros(diag.size, complex)
    source[half - 1] = 1
    u = np.concatenate([[0], solve_banded((1, 1), band, source), [0]])
    field2 = np.abs(np.diff(u))**2 / h + h * (
        np.abs(u[1:])**2 + np.abs(u[:-1])**2) / 2
    return 4 * np.sum(link.imag * field2) * (-sheet_chi.imag)


joule_dev = 0.0
for es, eg, qd in [(-1.2 + 0.3j, 3 + 2j, 0.5), (4 + 1j, -1.5 + 0.4j, 0.25),
                   (-6 + 1j, 8 + 3j, 0.1)]:
    formula = transmission((es - 1) / (es + 1), 1 - 1 / eg, np.exp(-2 * qd))
    numeric = transmission_from_joule_heat(es, eg, qd)
    joule_dev = max(joule_dev, abs(numeric / formula - 1))
assert joule_dev < 1e-3

# ---- polarizability against the direct two-band sum over wavevectors
mu, k_grid, w_occ, _ = carriers(T_EL)
kt_el = KB * T_EL
Qt, zt = 0.25, 0.15 + 0.05j
t, wt = gauss([0, 1], [500])
kk = (0.3 * t / (1 - t))[:, None]
wkk = (0.3 * wt / (1 - t)**2)[:, None]
phi = (np.arange(500) + 0.5) * 2 * np.pi / 500
kp = np.sqrt(kk**2 + Qt**2 + 2 * kk * Qt * np.cos(phi))
cosine = (kk + Qt * np.cos(phi)) / kp
direct = 0
for s in (1, -1):
    for s2 in (1, -1):
        df = expit((mu - s * kk) / kt_el) - expit((mu - s2 * kp) / kt_el)
        overlap = (1 + s * s2 * cosine) / 2
        direct += 4 * np.sum(wkk * kk * df * overlap
                             / (zt + s * kk - s2 * kp)) / (2 * np.pi * 500)
chi_dev = abs(chi_clean(Qt, zt, k_grid, w_occ)[0] / direct - 1)
assert chi_dev < 2e-3

# ---- long-wavelength limit is the Drude response
Qs, Es = 1e-3, np.array([0.02])
drude = np.sum(w_occ) / np.pi * Qs**2 / (Es * (Es + 1j * ETA))
drude_dev = abs(chi_damped(Qs, Es, k_grid, w_occ, ETA) / drude - 1)[0]
assert drude_dev < 0.02

# ---- reflection coefficients at complex frequency (stability conditions)
for Q in (0.05, 0.5):
    for z in (0.05j, 0.2j, 0.1 + 0.05j, 0.3 + 0.1j):
        rg = r_sheet(2 * np.pi * ALPHA / Q
                     * chi_clean(Q, z, k_grid, w_occ)[0])
        for r in (rg, r_substrate(z)):
            if np.real(z) == 0:
                assert abs(r.imag) < 1e-9 and 0 < r.real < 1
            else:
                assert r.imag > 0


# ---- heat flow on an energy and wavevector mesh
def mesh(scale):
    E, wE = gauss([0, 0.06, 0.095, 0.125, 0.2, 0.7],
                  np.round(scale * np.array([14, 18, 100, 28, 22])))
    u, wu = gauss(np.log([1e-3, 0.03, 8.0]),
                  np.round(scale * np.array([35, 60])))
    return E, wE, np.exp(u), wu


def heat(w, grid, d, multiple=True, removed=0.0):
    """Flux (W/m2), spectrum, flux share of each q, transmission factors.
    'removed' is a real part taken away from the substrate reflection."""
    E, wE, q, wu = grid
    x = np.exp(-2 * q * d)[:, None]
    rg, rs = r_sheet(w), r_substrate(E)[None, :] - removed
    tau = (transmission(rg, rs, x) if multiple
           else 4 * rg.imag * rs.imag * x)
    thermal = E * (bose(E, T_EL) - bose(E, T_SUB)) / (2 * np.pi * HBAR)
    per_mode = (wu * q**2 / (2 * np.pi))[:, None] * tau * thermal
    spectrum = per_mode.sum(axis=0)
    total = np.sum(wE * spectrum)
    return total * sc.e * 1e18, spectrum, per_mode @ wE / total, tau


fine, coarse = mesh(1.0), mesh(0.7)
w_fine = coulomb_chi(fine[2], fine[0], k_grid, w_occ, ETA)
assert r_sheet(w_fine).imag.min() > 0
flux, spectrum, q_share, tau = heat(w_fine, fine, GAP)
flux_weak, spectrum_weak, _, tau_weak = heat(w_fine, fine, GAP, False)
assert tau.min() >= 0 and tau.max() <= 1 + 1e-12
assert tau_weak.max() > 1
q_mean = np.sum(q_share * fine[2])
e_peak = fine[0][np.argmax(spectrum)]

# ---- why the full flux exceeds the weak-coupling flux:
# background reflection strengthens the phonon line, back-flow weakens it
e_so = np.sqrt((EPS_INF * E_LO**2 + E_TO**2) / (EPS_INF + 1))
strength = 2 * (e_so**2 - E_TO**2) / (EPS_INF + 1)
x_grid = np.exp(-2 * fine[2] * GAP)[:, None]
p_grid = r_sheet(w_fine) * x_grid
pole = e_so**2 - fine[0]**2 - 1j * GAMMA * fine[0]
dressed = pole - p_grid * strength / (1 - p_grid * R_INF)
tau_pole = 4 * p_grid.imag * strength * GAMMA * fine[0] / (
    np.abs(1 - p_grid * R_INF)**2 * np.abs(dressed)**2)
assert np.allclose(tau_pole, tau, rtol=1e-7, atol=1e-13)

p_mean = (r_sheet(coulomb_chi([q_mean], np.array([e_peak]), k_grid, w_occ,
                              ETA)[0, 0]) * np.exp(-2 * q_mean * GAP))
shift = p_mean * strength / (1 - p_mean * R_INF)
e_dressed = np.sqrt(e_so**2 - shift.real)
gain = 1 / abs(1 - p_mean * R_INF)**2
backflow = GAMMA * e_so / (GAMMA * e_dressed + shift.imag)
E_line, w_line = gauss([0, 0.09, 0.13, 1.0], [100, 400, 200])
rs_line = r_substrate(E_line)
area_ratio = (np.sum(w_line * rs_line.imag / np.abs(1 - p_mean * rs_line)**2)
              / np.sum(w_line * rs_line.imag))
assert abs(gain * backflow / area_ratio - 1) < 0.05
flux_no_background = heat(w_fine, fine, GAP, True, R_INF)[0]
assert flux > flux_weak and flux > flux_no_background

_, k_c, w_c, _ = carriers(T_EL, 350)
flux_coarse = heat(coulomb_chi(coarse[2], coarse[0], k_c, w_c, ETA),
                   coarse, GAP)[0]
flux_2eta = heat(coulomb_chi(coarse[2], coarse[0], k_c, w_c, 2 * ETA),
                 coarse, GAP)[0]
mesh_shift = flux_coarse / flux - 1
assert abs(mesh_shift) < 0.01

k_fermi = E_FERMI / HV
local = (0.25 * fine[2] / np.sqrt(fine[2]**2 + k_fermi**2))[:, None]
flux_hubbard = heat(w_fine / (1 + local * w_fine), fine, GAP)[0]


# ---- one of the points of largest transmission (tau = 1)
def mode(p):
    q, E = np.exp(p[0]), np.array([p[1]])
    rg = r_sheet(coulomb_chi([q], E, k_grid, w_occ, ETA)[0, 0])
    return rg, r_substrate(p[1]), np.exp(-2 * q * GAP)


iq, ie = np.unravel_index(np.argmax(tau), tau.shape)
start = np.array([np.log(fine[2][iq]), fine[0][ie]])
best = minimize(lambda p: -transmission(*mode(p)), start,
                method="Nelder-Mead",
                options={"initial_simplex": [start, start + [0.05, 0],
                                             start + [0, 0.0005]],
                         "xatol": 1e-8, "fatol": 1e-12, "maxiter": 400}).x
rg_b, rs_b, x_b = mode(best)
tau_b = transmission(rg_b, rs_b, x_b)
mismatch = abs(1 - rg_b * np.conj(rs_b) * x_b)
assert 0.999 < tau_b <= 1 + 1e-12

# ---- cooling rate and sizes of neglected effects
heat_cap = (carriers(T_EL + 5)[3] - carriers(T_EL - 5)[3]) / 10 * sc.e * 1e18
black = sc.sigma * (T_EL**4 - T_SUB**4)
bond = 0.142                               # nm, rough carbon bond length
kw = (mu + 3 * kt_el) / HV
ang = np.linspace(0, 2 * np.pi, 361)
kx = 4 * np.pi / (3 * np.sqrt(3) * bond) + kw * np.cos(ang)
ky = kw * np.sin(ang)
band_tb = np.abs(np.exp(1j * ky * bond) + 2 * np.exp(-0.5j * ky * bond)
                 * np.cos(np.sqrt(3) / 2 * kx * bond))
warp = np.max(np.abs(band_tb / (1.5 * bond * kw) - 1))
warming = flux * 1e-12 / (2.0e6 * 1e-9 / (2 * q_mean))
in_band = (fine[0] > 0.095) & (fine[0] < 0.125)
band_share = np.sum((fine[1] * spectrum)[in_band]) / np.sum(fine[1] * spectrum)

print(f"Fermi energy {E_FERMI:.2f} eV, Fermi velocity {V_FERMI:.1e} m/s")
print(f"electron temperature {T_EL:.0f} K, substrate {T_SUB:.0f} K")
print(f"gap {GAP:.1f} nm, graphene scattering hbar/tau {1e3*ETA:.0f} meV")
print(f"substrate eps_inf {EPS_INF:.1f}, damping {1e3*GAMMA:.0f} meV")
print(f"substrate TO {1e3*E_TO:.0f} meV, LO {1e3*E_LO:.0f} meV")
print(f"surface phonon of bare substrate (eps=-1): {1e3*e_so:.1f} meV")
print(f"hbar v = {HV:.4f} eV nm, coupling constant {ALPHA:.3f}")
print(f"chemical potential at electron temperature: {mu:.4f} eV")
print(f"random pairs, largest factor, both passive: "
      f"{tau_random[passive].max():.6f}")
print(f"random pairs, largest factor, both active: "
      f"{tau_random[both_active].max():.6f}")
print(f"random pairs, lowest factor, one active: "
      f"{tau_random[one_active].min():.2e}")
print(f"Joule-heat test, largest relative deviation: {joule_dev:.1e}")
print(f"polarizability test, relative deviation: {chi_dev:.1e}")
print(f"Drude-limit test, relative deviation: {drude_dev:.1e}")
print(f"largest factor on mesh: {tau.max():.4f}")
print(f"largest weak-coupling factor on mesh: {tau_weak.max():.1f}")
print(f"refined maximum: factor {tau_b:.8f}, mismatch {mismatch:.1e}")
print(f"  at q = {np.exp(best[0]):.5f} 1/nm, E = {1e3*best[1]:.2f} meV")
print(f"  r_g = {rg_b:.4f}, r_s = {rs_b:.4f}, exp(-2qd) = {x_b:.4f}")
print(f"  phases of r_g, r_s: {np.angle(rg_b):.4f}, {np.angle(rs_b):.4f} rad")
print(f"heat flux: {flux/1e6:.3f} MW/m2 = {flux/1e4:.1f} W/cm2")
print(f"weak-coupling heat flux: {flux_weak/1e6:.3f} MW/m2")
print(f"full flux / weak-coupling flux: {flux/flux_weak:.3f}")
print(f"heat flux without background reflection: "
      f"{flux_no_background/1e6:.3f} MW/m2")
print(f"background reflection of substrate: {R_INF:.4f}")
print(f"at mean wavevector: p = r_g exp(-2qd) = {p_mean:.4f}")
print(f"  line-area factors: background {gain:.3f}, back-flow {backflow:.3f}")
print(f"  their product {gain*backflow:.3f}, by quadrature {area_ratio:.3f}")
print(f"  dressed phonon line: {1e3*e_dressed:.1f} meV")
print(f"spectrum peak: {1e3*e_peak:.1f} meV")
print(f"weak-coupling spectrum peak: "
      f"{1e3*fine[0][np.argmax(spectrum_weak)]:.1f} meV")
print(f"share of heat between 95 and 125 meV: {100*band_share:.1f} %")
print(f"heat-weighted mean wavevector: {q_mean:.3f} 1/nm")
print(f"electron heat capacity: {heat_cap:.3e} J/(m2 K)")
print(f"initial cooling rate: {flux/heat_cap*1e-12:.3f} K/ps")
for d in (0.5, 1.0, 2.0, 5.0):
    print(f"gap {d:.1f} nm: heat flux {heat(w_fine, fine, d)[0]/1e6:.3f} MW/m2")
print(f"flux shift on coarser mesh: {100*mesh_shift:.3f} %")
print(f"flux change, Hubbard local field: {100*(flux_hubbard/flux-1):.1f} %")
print(f"flux change, doubled scattering: {100*(flux_2eta/flux_coarse-1):.1f} %")
print(f"band-energy error from trigonal warping: {100*warp:.1f} %")
print(f"light wavevector at surface phonon: {e_so/(HBAR*sc.c*1e9):.2e} 1/nm")
print(f"heat share from q < 0.01 1/nm: "
      f"{100*np.sum(q_share[fine[2] < 0.01]):.3f} %")
print(f"far-field black-body flux: {black/1e6:.4f} MW/m2")
print(f"substrate warming (rough 2 MJ/(m3 K)): {warming:.2e} K/ps")
print("verified")
```

Printed output:

```
Fermi energy 0.30 eV, Fermi velocity 1.0e+06 m/s
electron temperature 1000 K, substrate 300 K
gap 1.0 nm, graphene scattering hbar/tau 10 meV
substrate eps_inf 6.5, damping 2 meV
substrate TO 100 meV, LO 120 meV
surface phonon of bare substrate (eps=-1): 117.5 meV
hbar v = 0.6582 eV nm, coupling constant 2.188
chemical potential at electron temperature: 0.2589 eV
random pairs, largest factor, both passive: 0.999989
random pairs, largest factor, both active: 0.999970
random pairs, lowest factor, one active: -1.17e+05
Joule-heat test, largest relative deviation: 1.3e-05
polarizability test, relative deviation: 3.0e-09
Drude-limit test, relative deviation: 3.9e-03
largest factor on mesh: 0.9988
largest weak-coupling factor on mesh: 125.8
refined maximum: factor 1.00000000, mismatch 3.7e-09
  at q = 0.02168 1/nm, E = 123.37 meV
  r_g = 2.0721+7.9504j, r_s = 0.0321+0.1230j, exp(-2qd) = 0.9576
  phases of r_g, r_s: 1.3158, 1.3158 rad
heat flux: 97.253 MW/m2 = 9725.3 W/cm2
weak-coupling heat flux: 62.538 MW/m2
full flux / weak-coupling flux: 1.555
heat flux without background reflection: 47.727 MW/m2
background reflection of substrate: 0.7333
at mean wavevector: p = r_g exp(-2qd) = 0.4163+0.0148j
  line-area factors: background 2.072, back-flow 0.901
  their product 1.866, by quadrature 1.864
  dressed phonon line: 114.9 meV
spectrum peak: 115.7 meV
weak-coupling spectrum peak: 117.4 meV
share of heat between 95 and 125 meV: 89.3 %
heat-weighted mean wavevector: 0.394 1/nm
electron heat capacity: 1.505e-06 J/(m2 K)
initial cooling rate: 64.609 K/ps
gap 0.5 nm: heat flux 202.892 MW/m2
gap 1.0 nm: heat flux 97.253 MW/m2
gap 2.0 nm: heat flux 37.274 MW/m2
gap 5.0 nm: heat flux 9.129 MW/m2
flux shift on coarser mesh: 0.001 %
flux change, Hubbard local field: 43.4 %
flux change, doubled scattering: 9.9 %
band-energy error from trigonal warping: 2.9 %
light wavevector at surface phonon: 5.96e-04 1/nm
heat share from q < 0.01 1/nm: 0.038 %
far-field black-body flux: 0.0562 MW/m2
substrate warming (rough 2 MJ/(m3 K)): 3.83e-02 K/ps
verified
```
